**Vibrational conductance step of a single level and the one-half rule**

For a level \(\varepsilon_0\) with wide-band widths \(\Gamma_L,\Gamma_R\) (\(\Gamma=\Gamma_L+\Gamma_R\)), coupled with strength \(M\) to a damped vibration \(\hbar\omega\), the zero-temperature step at \(eV=\hbar\omega\) is, to order \(M^2\), \(\Delta\mathcal G/G_0=M^2\Gamma_L\Gamma_R|G_L|^2|G_R|^2[1-2(\Gamma_R\tau_L+\Gamma_L\tau_R)/\Gamma]\), where \(G_{L,R}\) is the level Green function at \(\mu_{L,R}\) and \(\tau=\Gamma^2|G|^2/4\). For equal widths this is \((4M^2/\Gamma^2)T_LT_R(1-T_L-T_R)\), tending to \((4M^2/\Gamma^2)T^2(1-2T)\) for \(\hbar\omega\ll\Gamma\). The program asserts the second-order self-energy against exact diagonalization of a four-orbital model for \(n=0,1\), and the closed-form Hilbert transform against principal-value quadrature. It integrates the full order-\(M^2\) current and asserts the step, its inelastic and elastic parts, the logarithm coefficient, current conservation, Pauli blocking below threshold, and the failure of simple counting for unequal widths. Searches on the numerical kink assert the crossovers \(1/(2+(\hbar\omega/\Gamma)^2)\), \(T_{\max}/2\) and \(5/8\) (undamped mode) and the largest rise at \(T=1/3\). Wave matching on a tight-binding chain asserts that a weak absorber takes the share \(\Gamma_R\Gamma|G|^2/2\) of its loss from the transmitted beam, equal to \(T\) in the symmetric cases and 1.57 in the asymmetric one. The output lists the example \(\Gamma=1\) eV, \(\hbar\omega=0.05\) eV, \(M=0.03\) eV, with steps from \(-3.56\times10^{-3}G_0\) at \(T=1\) to \(+2.9\times10^{-5}G_0\) at \(T=0.1\) and the zero at \(T=0.4994\).

## Verification by program

```python
# One-half rule for the vibrational conductance step of a single level (zero temperature, order M^2).
# H = eps d+d + wide-band leads (widths gL, gR, g = gL+gR) + w b+b + M d+d (b + b+).
# G(E) = 1/(E-eps+i g/2), A = g|G|^2, T = gL gR |G|^2, tau = g^2|G|^2/4, muL-muR = V (energy units).
# Claim, damped mode (n=0), G_L = G(muL), G_R = G(muR) at V = w, conductance in G0 = 2e^2/h:
#   step = M^2 gL gR |G_L|^2 |G_R|^2 [1 - 2(gR tau_L + gL tau_R)/g]
#   symmetric: (4M^2/g^2) T_L T_R (1 - T_L - T_R)  ->  (4M^2/g^2) T^2 (1-2T) for w << g
#   log term C ln|V-w|, C = (M^2/pi) gL gR |G_L|^2|G_R|^2 (gR Re G_L - gL Re G_R)
#   undamped mode, symmetric, w << g: (4M^2/g^2) T^2 (5/2 - 4T).
# Currents below are per spin, in e/h times energy, divided by M^2.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as sc

# ---------- self-energy formula against exact diagonalization of a small many-body model
h = np.diag([0.13, -1.1, 0.45, 1.3])
h[0, 1:] = h[1:, 0] = [0.4, 0.3, 0.35]
orb_e, orb_v = np.linalg.eigh(h)
low, sz, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
def fermion(j):
    out = np.eye(1)
    for i in range(4):
        out = np.kron(out, sz if i < j else (low if i == j else one))
    return out
c = [fermion(j) for j in range(4)]
nb, w_ed, M_ed, z = 7, 0.37, 2e-3, 0.2 + 0.3j
b = np.diag(np.sqrt(np.arange(1., nb)), 1)
He = sum(h[i, j] * c[i].T @ c[j] for i in range(4) for j in range(4))
H = (np.kron(He, np.eye(nb)) + w_ed * np.kron(np.eye(16), b.T @ b)
     + M_ed * np.kron(c[0].T @ c[0], b + b.T))
En, U = np.linalg.eigh(H)
d_op, Id = np.kron(c[0], np.eye(nb)), np.eye(16 * nb)
fill, wt = np.array([1., 0., 0., 1.]), orb_v[0] ** 2
ed_err = []
for n in (0, 1):
    psi = np.zeros(16); psi[0] = 1.0
    for k in (0, 3):
        psi = sum(orb_v[j, k] * c[j].T for j in range(4)) @ psi
    s = np.argmax(np.abs(U.T @ np.kron(psi, np.eye(nb)[n])))
    add, rem = d_op.T @ U[:, s], d_op @ U[:, s]
    G_ed = (add @ np.linalg.solve((z + En[s]) * Id - H, add.astype(complex))
            + rem @ np.linalg.solve((z - En[s]) * Id + H, rem.astype(complex)))
    G_free = np.sum(wt / (z - orb_e))
    sig = -2 * np.sum(wt * fill) / w_ed + np.sum(
        wt * ((1 - fill + n) / (z - orb_e - w_ed) + (fill + n) / (z - orb_e + w_ed)))
    ed_err.append(abs((G_ed - G_free) / M_ed ** 2 / (G_free ** 2 * sig) - 1))
    assert ed_err[-1] < 1e-3      # remainder is of order M^2 / (energy denominators)^2

# ---------- wide-band building blocks
def green(E, eps, g):
    return 1.0 / (E - eps + 0.5j * g)
def filled_hilbert(y, mu, eps, g):
    """integral over x<mu of A(x)/(y-x+i0) dx/2pi"""
    a, m = g / 2, mu - eps
    A = g * abs(green(y, eps, g)) ** 2
    re = np.log(np.hypot(m, a) / np.maximum(abs(y - mu), 1e-300)) \
        + (y - eps) / a * (np.arctan(m / a) + np.pi / 2)
    return A * re / (2 * np.pi) - 0.5j * A * (y < mu)
for y, mu in ((0.1, 0.4), (-0.7, 0.0), (0.9, 0.2)):
    Af = lambda x: abs(green(x, 0.3, 1.0)) ** 2 / (2 * np.pi)
    if y < mu:
        pv = -quad(Af, y - 5, mu, weight='cauchy', wvar=y, limit=400, epsabs=1e-11)[0] \
             + quad(lambda x: Af(x) / (y - x), -np.inf, y - 5, epsabs=1e-11)[0]
    else:
        pv = quad(lambda x: Af(x) / (y - x), -np.inf, mu, epsabs=1e-11)[0]
    assert abs(pv - filled_hilbert(y, mu, 0.3, 1.0).real) < 1e-7

xg, wg = np.polynomial.legendre.leggauss(16)
edges = np.concatenate(([0.0], 2.0 ** np.arange(-40, 1)))
tn = np.concatenate([lo + (hi - lo) * (xg + 1) / 2 for lo, hi in zip(edges[:-1], edges[1:])])
tw = np.concatenate([(hi - lo) * wg / 2 for lo, hi in zip(edges[:-1], edges[1:])])
def mesh(points):
    """Gauss panels graded toward every break point (handles steps and logarithms)"""
    p, X, W = sorted(points), [], []
    for lo, hi in zip(p[:-1], p[1:]):
        if hi - lo > 1e-14:
            r = (hi - lo) / 2
            X += [lo + r * tn, hi - r * tn]; W += [r * tw, r * tw]
    return np.concatenate(X), np.concatenate(W)

def currents(V, eps, gL, gR, w, eta=0.5, undamped=False):
    g, mL, mR = gL + gR, eta * V, (eta - 1) * V
    E, W = mesh([m + s for m in (mL, mR) for s in (-w, 0, w)])
    A = lambda x: g * abs(green(x, eps, g)) ** 2
    F = lambda x: (gL * (x < mL) + gR * (x < mR)) / g
    P = lambda x: (gL * filled_hilbert(x, mL, eps, g) + gR * filled_hilbert(x, mR, eps, g)) / g
    emit = W @ (A(E) * F(E) * A(E - w) * (1 - F(E - w)))
    absorb = W @ (A(E) * F(E) * A(E + w) * (1 - F(E + w)))
    n = emit / (absorb - emit) if undamped else 0.0
    occ = sum(ga / g * (0.5 + np.arctan(2 * (m - eps) / g) / np.pi) for ga, m in ((gL, mL), (gR, mR)))
    Gm, Gp, G = green(E - w, eps, g), green(E + w, eps, g), green(E, eps, g)
    sig = -2 * occ / w + Gm - P(E - w) + P(E + w) + n * (Gm + Gp)
    out_ = (n + 1) * A(E - w) * (1 - F(E - w)) + n * A(E + w) * (1 - F(E + w))
    in_ = (n + 1) * A(E + w) * F(E + w) + n * A(E - w) * F(E - w)
    fL, fR, G2 = 1.0 * (E < mL), 1.0 * (E < mR), abs(G) ** 2
    el = W @ (gL * gR * 2 * G2 * (G * sig).real * (fL - fR))
    inL = W @ (gL * G2 * (fL * out_ - (1 - fL) * in_))
    inR = W @ (gR * G2 * (fR * out_ - (1 - fR) * in_))
    spectral = W @ (gL * gR / g * (-2) * (G ** 2 * sig).imag * (fL - fR))
    return np.array([el + inL, inL, el, inL + inR, spectral, emit, n])
def kink(eps, gL, gR, w, eta=0.5, undamped=False, d=1e-7):
    I = [currents(w + s, eps, gL, gR, w, eta, undamped) for s in (d, 0, -d)]
    return (I[0] - 2 * I[1] + I[2]) / d
def log_numeric(eps, gL, gR, w, eta=0.5):
    D = [(currents(w + d, eps, gL, gR, w, eta)[0] - currents(w - d, eps, gL, gR, w, eta)[0]) / (2 * d)
         for d in (1e-5, 1e-7)]
    return (D[0] - D[1]) / np.log(100.0)
def formula(eps, gL, gR, w, eta=0.5):
    g = gL + gR
    GL, GR = green(eta * w, eps, g), green((eta - 1) * w, eps, g)
    pre = gL * gR * abs(GL * GR) ** 2
    charge = 1 - g * (gR * abs(GL) ** 2 + gL * abs(GR) ** 2) / 2
    return pre, charge, pre / np.pi * (gR * GL.real - gL * GR.real), \
        gL * gR * abs(GL) ** 2, gL * gR * abs(GR) ** 2

# ---------- step, its two parts, conservation and logarithm; remainder of order d ln d
worst = 0.0
for case in ((.3, .5, .5, .4, .5), (.9, .5, .5, .4, .8), (0., .5, .5, 1.5, .5),
             (.2, .7, .3, .3, .5), (-.6, .2, .8, .5, .3)):
    pre, q, C, TL, TR = formula(*case)
    k = kink(*case)
    worst = max(worst, abs(k[0] - pre * q))
    assert abs(k[0] - pre * q) < 5e-4 and abs(k[1] - pre) < 5e-4
    assert abs(k[2] - pre * (q - 1)) < 5e-4 and abs(k[5] - pre) < 5e-4
    assert abs(log_numeric(*case) - C) < 1e-3
    if case[1] == case[2]:
        assert abs(k[0] - 4 * TL * TR * (1 - TL - TR)) < 5e-4
    else:
        assert abs(k[0] - pre * (1 - TL - TR)) > 0.02     # simple counting fails without symmetry
    for und in (False, True):
        I = currents(1.7 * case[3], *case, und)
        assert abs(I[3]) < 1e-10 and abs(I[0] - I[4]) < 1e-10
    assert abs(currents(0.9 * case[3], *case)[1]) < 1e-12  # Pauli blocking below threshold
res_step = kink(0., .5, .5, 1.5)[0]
assert res_step > 0
for eps in (0., .3, .5, .8, 2.):
    T = 0.25 / (eps ** 2 + 0.25)
    assert abs(kink(eps, .5, .5, .01)[0] - 4 * T ** 2 * (1 - 2 * T)) < 5e-3
    ku = kink(eps, .5, .5, .01, .5, True)
    assert abs(ku[0] - 4 * T ** 2 * (2.5 - 4 * T)) < 5e-3 and abs(ku[6] * 4 * .01 - 1) < 5e-3
assert abs(kink(8., .5, .5, .01)[0] / (0.25 / 64.25) * 64 - 1) < 0.02   # tunnelling: M^2/eps^2
def crossover(gL, gR, w, und=False):
    e = brentq(lambda x: kink(x, gL, gR, w, .5, und)[0], 0.25, 1.5, xtol=1e-7)
    return e, gL * gR / (e ** 2 + (gL + gR) ** 2 / 4)
T_w, T_as, T_un = crossover(.5, .5, .6)[1], crossover(.8, .2, .004)[1], crossover(.5, .5, .01, True)[1]
assert abs(T_w - 1 / (2 + .36)) < 1e-3 and abs(T_as - .32) < 5e-3 and abs(T_un - .625) < 2e-3
e_max = minimize_scalar(lambda x: -kink(x, .5, .5, .01, d=1e-5)[0], bounds=(.5, 1.2),
                        method='bounded', options={'xatol': 1e-4}).x
T_peak = 0.25 / (e_max ** 2 + 0.25)
assert abs(T_peak - 1 / 3) < 5e-3

# ---------- weak absorber on a level between tight-binding chains, by wave matching
def scatter(k, eps, vL, vR, gam):
    ph = np.exp(1j * k)
    mat = np.array([[-1, vL, 0], [0, vR, -1], [vL * ph, -2 * np.cos(k) - eps + .5j * gam, vR * ph]])
    r, _, t = np.linalg.solve(mat, np.array([1, 0, -vL / ph]))
    return abs(r) ** 2, abs(t) ** 2
absorber = []
for k, eps, vL, vR in ((1.2, .1, .5, .5), (1.9, -.4, .6, .6), (1.2, -.5, .3, .6)):
    T0 = scatter(k, eps, vL, vR, 0.)[1]
    R1, T1 = scatter(k, eps, vL, vR, 1e-6)
    frac = (T0 - T1) / (1 - R1 - T1)
    G2 = abs(1 / (-2 * np.cos(k) - eps + (vL ** 2 + vR ** 2) * np.exp(1j * k))) ** 2
    gL, gR = 2 * vL ** 2 * np.sin(k), 2 * vR ** 2 * np.sin(k)
    assert abs(frac - gR * (gL + gR) * G2 / 2) < 1e-4
    assert (abs(frac - T0) < 1e-4) == (vL == vR)
    absorber.append((vL, vR, T0, frac))

# ---------- output
G0 = 2 * sc.e ** 2 / sc.h * 1e6
print(f"ED check of self-energy, rel. error n=0,1: {ed_err[0]:.1e}, {ed_err[1]:.1e}")
print(f"largest |step quadrature - formula| in tests: {worst:.1e} (M^2/Gamma^2 G0)")
for vL, vR, T0, fr in absorber:
    print(f"absorber vL={vL}, vR={vR} (hopping units): T={T0:.4f}, loss share of transmitted beam={fr:.4f}")
print(f"resonant step at hw=1.5 Gamma: {res_step:.4f} (M^2/Gamma^2 G0)")
print(f"crossover T(EF), hw=0.6 Gamma: {T_w:.4f}; 1/(2+(hw/Gamma)^2) = {1/(2+.6**2):.4f}")
print(f"crossover T, GL=0.8, GR=0.2, hw=0.004 Gamma: {T_as:.4f}; Tmax/2 = {2*.8*.2:.4f}")
print(f"crossover T, undamped, hw=0.01 Gamma: {T_un:.4f}")
print(f"T of largest rise, hw=0.01 Gamma: {T_peak:.4f}")
gL = gR = 0.5; w = 0.05; M = 0.03; g = gL + gR
print(f"example: GL=GR={gL} eV, hw={w} eV, M={M} eV, muL,R=+-{w/2} eV")
print(f"G0 = {G0:.4f} uS; 4M^2/Gamma^2 = {4*M**2/g**2:.4e}")
for eps in (0., .25, .5, 1.5):
    pre, q, C, TL, TR = formula(eps, gL, gR, w)
    T = gL * gR * abs(green(0., eps, g)) ** 2
    k, ku = kink(eps, gL, gR, w), kink(eps, gL, gR, w, .5, True)
    assert abs(k[0] - pre * q) < 5e-4
    print(f"eps0={eps} eV: T(EF)={T:.5f}, T_L={TL:.5f}, T_R={TR:.5f}")
    print(f"  charge per emission 1-T_L-T_R = {q:.5f} e")
    print(f"  inelastic {M**2*pre:.4e} G0, elastic {M**2*pre*(q-1):.4e} G0")
    print(f"  step: formula {M**2*pre*q:.4e} G0, quadrature {M**2*k[0]:.3e} G0")
    print(f"  step = {M**2*pre*q*G0:.4e} uS; flat rule {4*M**2/g**2*T**2*(1-2*T):.4e} G0")
    print(f"  relative step {100*M**2*pre*q/T:.4f} %; log coefficient C {M**2*C:.3e} G0")
    print(f"  undamped: quadrature {M**2*ku[0]:.3e} G0, flat rule {4*M**2/g**2*T**2*(2.5-4*T):.3e} G0")
print(f"tunnelling estimate M^2/eps0^2 at 1.5 eV: {100*M**2/1.5**2:.4f} %")
e_c, T_c = crossover(gL, gR, w)
assert abs(e_c - np.hypot(g, w) / 2) < 2e-4
print(f"example crossover: eps0={e_c:.4f} eV, T(EF)={T_c:.4f} (quadrature)")
print(f"example crossover: eps0={np.hypot(g, w)/2:.5f} eV, T(EF)={1/(2+(w/g)**2):.5f} (formula)")
e_u, T_u = crossover(gL, gR, w, True)
print(f"example crossover, undamped: eps0={e_u:.4f} eV, T(EF)={T_u:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
ED check of self-energy, rel. error n=0,1: 3.2e-05, 4.1e-05
largest |step quadrature - formula| in tests: 3.9e-07 (M^2/Gamma^2 G0)
absorber vL=0.5, vR=0.5 (hopping units): T=0.3440, loss share of transmitted beam=0.3440
absorber vL=0.6, vR=0.6 (hopping units): T=0.4121, loss share of transmitted beam=0.4121
absorber vL=0.3, vR=0.6 (hopping units): T=0.6265, loss share of transmitted beam=1.5662
resonant step at hw=1.5 Gamma: 0.1457 (M^2/Gamma^2 G0)
crossover T(EF), hw=0.6 Gamma: 0.4237; 1/(2+(hw/Gamma)^2) = 0.4237
crossover T, GL=0.8, GR=0.2, hw=0.004 Gamma: 0.3208; Tmax/2 = 0.3200
crossover T, undamped, hw=0.01 Gamma: 0.6249
T of largest rise, hw=0.01 Gamma: 0.3333
example: GL=GR=0.5 eV, hw=0.05 eV, M=0.03 eV, muL,R=+-0.025 eV
G0 = 77.4809 uS; 4M^2/Gamma^2 = 3.6000e-03
eps0=0.0 eV: T(EF)=1.00000, T_L=0.99751, T_R=0.99751
  charge per emission 1-T_L-T_R = -0.99501 e
  inelastic 3.5821e-03 G0, elastic -7.1463e-03 G0
  step: formula -3.5642e-03 G0, quadrature -3.564e-03 G0
  step = -2.7616e-01 uS; flat rule -3.6000e-03 G0
  relative step -0.3564 %; log coefficient C 1.137e-04 G0
  undamped: quadrature -5.349e-03 G0, flat rule -5.400e-03 G0
eps0=0.25 eV: T(EF)=0.80000, T_L=0.83160, T_R=0.76775
  charge per emission 1-T_L-T_R = -0.59936 e
  inelastic 2.2985e-03 G0, elastic -3.6761e-03 G0
  step: formula -1.3776e-03 G0, quadrature -1.378e-03 G0
  step = -1.0674e-01 uS; flat rule -1.3824e-03 G0
  relative step -0.1722 %; log coefficient C 3.515e-05 G0
  undamped: quadrature -1.618e-03 G0, flat rule -1.613e-03 G0
eps0=0.5 eV: T(EF)=0.50000, T_L=0.52562, T_R=0.47562
  charge per emission 1-T_L-T_R = -0.00125 e
  inelastic 9.0000e-04 G0, elastic -9.0112e-04 G0
  step: formula -1.1236e-06 G0, quadrature -1.124e-06 G0
  step = -8.7057e-05 uS; flat rule -1.9984e-19 G0
  relative step -0.0002 %; log coefficient C 1.790e-08 G0
  undamped: quadrature 4.425e-04 G0, flat rule 4.500e-04 G0
eps0=1.5 eV: T(EF)=0.10000, T_L=0.10307, T_R=0.09706
  charge per emission 1-T_L-T_R = 0.79987 e
  inelastic 3.6014e-05 G0, elastic -7.2076e-06 G0
  step: formula 2.8807e-05 G0, quadrature 2.881e-05 G0
  step = 2.2320e-03 uS; flat rule 2.8800e-05 G0
  relative step 0.0288 %; log coefficient C -9.172e-08 G0
  undamped: quadrature 7.555e-05 G0, flat rule 7.560e-05 G0
tunnelling estimate M^2/eps0^2 at 1.5 eV: 0.0400 %
example crossover: eps0=0.5006 eV, T(EF)=0.4994 (quadrature)
example crossover: eps0=0.50062 eV, T(EF)=0.49938 (formula)
example crossover, undamped: eps0=0.3889 eV, T(EF)=0.6230
ALL CHECKS PASSED
```
